# Mesh density for the Fermi radius of lightly doped monolayer MoS2: a numerical check

```python
"""Uniform k-mesh needed to resolve the Fermi radius of doped monolayer MoS2.

Result under test: N = m*b/kF = m*sqrt(4*pi*g/(3*n*a^2)), where
  N  divisions per reciprocal axis      m  mesh steps from valley centre to Fermi line
  n  sheet density                      g  number of equally filled pockets (spin x valley)
  a  hexagonal lattice constant         b  reciprocal-vector length, 4*pi/(sqrt(3)*a)
  kF Fermi radius, sqrt(4*pi*n/g)
Independent side: a periodic gapped honeycomb band with minima at K and K',
filled numerically. Lengths are in nm and energies in eV inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

# Inputs: rough typical values for monolayer MoS2
a = 0.316
density_cm2 = 1e12
n = density_cm2 * 1e-14
g = 4
steps = 5
mass_ratio = 0.5
gap = 1.8
spin_split = 3e-3
upper_valley = 0.2
kappa = 4.0
room_T = 300.0

hbar2_2m = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18
kB = const.k / const.e
cell_area = np.sqrt(3) / 2 * a**2
b = 4 * np.pi / (np.sqrt(3) * a)


def fermi_radius(dens, pockets):
    return np.sqrt(4 * np.pi * dens / pockets)


def mesh_formula(m, dens, pockets):
    return m * np.sqrt(4 * np.pi * pockets / (3 * dens * a**2))


def next_multiple_of_3(x):
    return 3 * int(np.ceil(x / 3))


# Lattice model: u, v are fractional coordinates along b1, b2 (120 degrees apart)
half_gap = gap / 2
hop = np.sqrt(8 * half_gap * hbar2_2m / (3 * a**2))


def band(u, v):
    f = 1 + np.exp(2j * np.pi * u) + np.exp(2j * np.pi * v)
    return np.sqrt(half_gap**2 + hop**2 * np.abs(f)**2) - half_gap


a1 = a * np.array([1.0, 0.0])
a2 = a * np.array([0.5, np.sqrt(3) / 2])
recip = 2 * np.pi * np.linalg.inv(np.array([a1, a2])).T
b1, b2 = recip
assert abs(np.linalg.norm(b1) / b - 1) < 1e-12
K_point = (2 * b1 + b2) / 3
assert band(2 / 3, 1 / 3) < 1e-12 and band(1 / 3, 2 / 3) < 1e-12

# Fermi line of the lattice band; the first angle lies along b1
angles = np.arctan2(b1[1], b1[0]) + 2 * np.pi * np.arange(120) / 120


def contour(energy):
    low, high = np.zeros(120), np.ones(120)
    for _ in range(48):
        r = (low + high) / 2
        kx = K_point[0] + r * np.cos(angles)
        ky = K_point[1] + r * np.sin(angles)
        u = (kx * a1[0] + ky * a1[1]) / (2 * np.pi)
        v = (kx * a2[0] + ky * a2[1]) / (2 * np.pi)
        inside = band(u, v) < energy
        low, high = np.where(inside, r, low), np.where(inside, high, r)
    return (low + high) / 2


def lattice_fermi_energy(dens):
    # each pocket holds (enclosed k-area)/(2 pi)^2 electrons per area
    def excess(e):
        return g * np.pi * np.mean(contour(e)**2) / (2 * np.pi)**2 / dens - 1
    return brentq(excess, 1e-4, 0.1, xtol=1e-13)


# First mesh containing K whose fifth axis point is filled, at three densities
found_meshes = []
for dens in (n, 5 * n, 10 * n):
    ef_here = lattice_fermi_energy(dens)
    found = next(N for N in range(30, 1200, 3)
                 if band(2 / 3 + steps / N, 1 / 3) <= ef_here)
    assert found == next_multiple_of_3(mesh_formula(steps, dens, g))
    found_meshes.append(found)

kF = fermi_radius(n, g)
N_real = mesh_formula(steps, n, g)
N_mesh = next_multiple_of_3(N_real)
EF = hbar2_2m * kF**2
EF_lattice = lattice_fermi_energy(n)
radii = contour(EF_lattice)
assert abs(radii[0] / kF - 1) < 5e-4
assert abs(EF_lattice / EF - 1) < 0.01
warping = (radii.max() - radii.min()) / (2 * kF)
assert warping > 10 * abs(radii[0] / kF - 1)

# Fill the chosen mesh state by state (two spins per mesh point)
charge = n * cell_area
i, j = np.meshgrid(np.arange(N_mesh), np.arange(N_mesh), indexing="ij")
energies = band(i / N_mesh, j / N_mesh)
needed = charge * N_mesh**2 / 2
filled = np.zeros(N_mesh**2, dtype=bool)
filled[np.argsort(energies.ravel())[:int(np.ceil(needed))]] = True
filled = filled.reshape(N_mesh, N_mesh)
iK, jK = 2 * N_mesh // 3, N_mesh // 3
axis_filled = 0
while filled[iK + axis_filled + 1, jK]:
    axis_filled += 1
assert axis_filled == steps
valley_count = int(np.sum(filled & (i > j)))
ideal_count = 2 * np.pi * steps**2 / np.sqrt(3)
assert abs(valley_count / ideal_count - 1) < 0.02

# Distance from K to the nearest point of a 650 mesh, in mesh steps
N_alt = 650
p, q = np.meshgrid(np.arange(N_alt), np.arange(N_alt), indexing="ij")
du, dv = p - 2 * N_alt / 3, q - N_alt / 3
offset_alt = np.sqrt(np.min(du**2 + dv**2 - du * dv))
assert abs(offset_alt - 1 / np.sqrt(3)) < 1e-9

# Irreducible points under six rotations and a mirror
canonical = np.full(i.shape, N_mesh**2)
x, y = i.copy(), j.copy()
for _ in range(6):
    x, y = x - y, x
    for s, t in ((x, y), (y, x)):
        canonical = np.minimum(canonical, (s % N_mesh) * N_mesh + t % N_mesh)
assert np.max(np.abs(energies.ravel()[canonical] - energies)) < 1e-9
irreducible = len(np.unique(canonical))


# Chemical potential with Fermi-Dirac occupation on a mesh
def mesh_mu(N, kT):
    if N == N_mesh:
        e = energies
    else:
        s, t = np.meshgrid(np.arange(N), np.arange(N), indexing="ij")
        e = band(s / N, t / N)
    return brentq(lambda mu: 2 * np.mean(expit((mu - e) / kT)) / charge - 1,
                  -0.3, 0.1, xtol=1e-10)


def continuum_mu(kT):
    return kT * np.log(np.expm1(EF / kT))


mesh_list = (60, 129, 324, N_mesh)
mu_table = {kT: [mesh_mu(N, kT) for N in mesh_list] for kT in (1e-4, 5e-4)}
assert abs(mu_table[5e-4][-1] / continuum_mu(5e-4) - 1) < 0.01
assert abs(mu_table[5e-4][0] / continuum_mu(5e-4) - 1) > 0.2
kT_room = kB * room_T
mu_room_coarse, mu_room_fine = mesh_mu(60, kT_room), mesh_mu(N_mesh, kT_room)
assert abs(mu_room_coarse - mu_room_fine) < 1e-5

# Spin splitting: formula against sorting states on a fine patch around K
assert spin_split < 2 * EF
E_low, E_high = EF + spin_split / 2, EF - spin_split / 2
k_low, k_high = kF * np.sqrt(E_low / EF), kF * np.sqrt(E_high / EF)
fine = 6480
d = np.arange(-120, 121)
s, t = np.meshgrid(d, d, indexing="ij")
patch = band(2 / 3 + s / fine, 1 / 3 + t / fine).ravel()
both = np.concatenate([patch, patch + spin_split])
electrons = int(round(charge * fine**2 / 2))
chosen = np.argsort(both)[:electrons]
low_share = np.mean(chosen < patch.size)
assert abs(low_share - E_low / (2 * EF)) < 0.01
N_small_pocket = steps * b / k_high
N_one_spin = mesh_formula(steps, n, 2)
n_one_spin = spin_split / (2 * EF) * density_cm2

# Other neglected effects
field = const.e * n * 1e18 / const.epsilon_0 / 1e8
bohr = const.physical_constants["Bohr radius"][0] * 1e9 * kappa / mass_ratio
r_s = 1 / (np.sqrt(np.pi * n) * bohr)
upper_ratio = 3 * np.exp(-upper_valley / kT_room)

print(f"lattice constant a = {a:.3f} nm; density n = {density_cm2:.1e} cm^-2")
print(f"pockets g = {g}; steps m = {steps}; mass = {mass_ratio} m0")
print(f"test-band gap = {gap:.1f} eV; hopping = {hop:.3f} eV")
print(f"cell area = {cell_area:.5f} nm^2")
print(f"added charge = {charge:.3e} electrons per cell")
print(f"Fermi radius kF = {kF:.4f} nm^-1 = {kF / 10:.5f} 1/angstrom")
print(f"reciprocal length b = {b:.3f} nm^-1")
print(f"largest spacing kF/m = {kF / steps:.5f} nm^-1")
print(f"required divisions, before rounding = {N_real:.2f}")
print(f"smallest adequate mesh containing K = {N_mesh} per axis")
print(f"steps per Fermi radius on that mesh = {kF * N_mesh / b:.4f}")
print(f"divisions if K counts as a point = {mesh_formula(steps - 1, n, g):.1f}")
print(f"divisions for a = 0.318 nm = {N_real * a / 0.318:.1f}")
print(f"650 mesh: nearest point to K = {offset_alt:.4f} mesh steps")
print(f"meshes at 1, 5, 10 e12 cm^-2 = {found_meshes}")
print(f"filled axis steps found by filling = {axis_filled}")
print(f"filled points in valley K = {valley_count}")
print(f"mean points per valley N^2 q/g = {needed / 2:.2f}")
print(f"area estimate 2 pi m^2/sqrt(3) = {ideal_count:.2f}")
print(f"total mesh points = {N_mesh**2}; irreducible = {irreducible}")
print(f"equivalent supercell side = {N_mesh * a:.1f} nm")
print(f"Fermi energy, parabolic = {EF * 1e3:.3f} meV")
print(f"Fermi energy, lattice band = {EF_lattice * 1e3:.3f} meV")
print(f"axis radius / kF in lattice band = {radii[0] / kF:.5f}")
print(f"warping amplitude of radius = {warping * 100:.2f} %")
for kT, values in mu_table.items():
    print(f"smearing kT = {kT * 1e3:.1f} meV:"
          f" continuum mu = {continuum_mu(kT) * 1e3:.3f} meV")
    for N, mu in zip(mesh_list, values):
        print(f"  mesh {N}: mu = {mu * 1e3:.3f} meV")
print(f"kT at {room_T:.0f} K = {kT_room * 1e3:.2f} meV")
print(f"mu at {room_T:.0f} K, mesh 60 = {mu_room_coarse * 1e3:.3f} meV")
print(f"mu at {room_T:.0f} K, mesh {N_mesh} = {mu_room_fine * 1e3:.3f} meV")
print(f"spin splitting = {spin_split * 1e3:.1f} meV")
print(f"split pocket depths = {E_low * 1e3:.3f}, {E_high * 1e3:.3f} meV")
print(f"split pocket radii = {k_low:.4f}, {k_high:.4f} nm^-1")
print(f"lower-branch share: formula {E_low / (2 * EF):.4f},"
      f" sorted states {low_share:.4f}")
print(f"divisions for the smaller pocket = {N_small_pocket:.1f}")
print(f"divisions if one spin branch is filled = {N_one_spin:.1f}")
print(f"one branch only below n = {n_one_spin:.2e} cm^-2")
print(f"upper-valley offset = {upper_valley:.1f} eV;"
      f" population ratio at 300 K = {upper_ratio * 100:.2f} %")
print(f"one-sided gate field in vacuum = {field:.2f} MV/cm")
print(f"dielectric constant = {kappa:.1f}; interaction r_s = {r_s:.1f}")
print("tests ok")
```

Running it gives:

```
lattice constant a = 0.316 nm; density n = 1.0e+12 cm^-2
pockets g = 4; steps m = 5; mass = 0.5 m0
test-band gap = 1.8 eV; hopping = 1.353 eV
cell area = 0.08648 nm^2
added charge = 8.648e-04 electrons per cell
Fermi radius kF = 0.1772 nm^-1 = 0.01772 1/angstrom
reciprocal length b = 22.959 nm^-1
largest spacing kF/m = 0.03545 nm^-1
required divisions, before rounding = 647.68
smallest adequate mesh containing K = 648 per axis
steps per Fermi radius on that mesh = 5.0025
divisions if K counts as a point = 518.1
divisions for a = 0.318 nm = 643.6
650 mesh: nearest point to K = 0.5774 mesh steps
meshes at 1, 5, 10 e12 cm^-2 = [648, 291, 207]
filled axis steps found by filling = 5
filled points in valley K = 91
mean points per valley N^2 q/g = 90.78
area estimate 2 pi m^2/sqrt(3) = 90.69
total mesh points = 419904; irreducible = 35317
equivalent supercell side = 204.8 nm
Fermi energy, parabolic = 2.394 meV
Fermi energy, lattice band = 2.390 meV
axis radius / kF in lattice band = 0.99990
warping amplitude of radius = 0.81 %
smearing kT = 0.1 meV: continuum mu = 2.394 meV
  mesh 60: mu = 0.126 meV
  mesh 129: mu = 2.383 meV
  mesh 324: mu = 2.590 meV
  mesh 648: mu = 2.433 meV
smearing kT = 0.5 meV: continuum mu = 2.390 meV
  mesh 60: mu = 0.628 meV
  mesh 129: mu = 2.279 meV
  mesh 324: mu = 2.393 meV
  mesh 648: mu = 2.385 meV
kT at 300 K = 25.85 meV
mu at 300 K, mesh 60 = -61.346 meV
mu at 300 K, mesh 648 = -61.346 meV
spin splitting = 3.0 meV
split pocket depths = 3.894, 0.894 meV
split pocket radii = 0.2261, 0.1083 nm^-1
lower-branch share: formula 0.8133, sorted states 0.8139
divisions for the smaller pocket = 1059.9
divisions if one spin branch is filled = 458.0
one branch only below n = 6.27e+11 cm^-2
upper-valley offset = 0.2 eV; population ratio at 300 K = 0.13 %
one-sided gate field in vacuum = 1.81 MV/cm
dielectric constant = 4.0; interaction r_s = 13.3
tests ok
```
